# Alias-free Fourier evaluation of the Kerr comb coupling sum: a program that tests the result

```python
"""
Result under test: for N = 2M+1 contiguous modes, the cubic Kerr sum
    S_mu = sum A_a A_b conj(A_c), a+b-c = mu,
is returned exactly by an L-point FFT for all amplitudes iff L >= 2N-1.
Padding to L = 2N therefore excludes aliasing.
A_mu: mode amplitude, |A_mu|^2 photons; psi(phi)=sum A_mu exp(i mu phi).
g: Kerr shift per photon; kappa: energy decay rate; D1: mode spacing;
D2: second-order dispersion; delta: resonance minus pump frequency.
Scaled comb: a=A*sqrt(2g/kappa), zeta=2delta/kappa, d=D2/kappa, drive f.
The algebra uses hbar=1 and atomic units; printed energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def mode_numbers(amplitudes):
    half = len(amplitudes) // 2
    return np.arange(-half, half + 1)


def grid_field(amplitudes, length):
    buffer = np.zeros(length, dtype=complex)
    buffer[mode_numbers(amplitudes) % length] = amplitudes
    return length * np.fft.ifft(buffer)


def fft_sum(amplitudes, length):
    psi = grid_field(amplitudes, length)
    spectrum = np.fft.fft(np.abs(psi)**2 * psi) / length
    return spectrum[mode_numbers(amplitudes) % length]


def direct_full_sum(amplitudes):
    """Explicit triple sum for every output mode from -3M to 3M."""
    half = len(amplitudes) // 2
    values = [complex(x) for x in amplitudes]
    conjugates = [x.conjugate() for x in values]
    output = [0j] * (6 * half + 1)
    for ia, first in enumerate(values):
        for ib, second in enumerate(values):
            product = first * second
            offset = ia + ib + 2 * half
            for ic, third in enumerate(conjugates):
                output[offset - ic] += product * third
    return np.array(output)


def retained(full, half):
    return full[2 * half:4 * half + 1]


# Random amplitudes: sharp length bound, folding law and symmetries.
rng = np.random.default_rng(7)
small_half = 6
small_count = 2 * small_half + 1
small = rng.normal(size=small_count) + 1j * rng.normal(size=small_count)
small_modes = mode_numbers(small)
small_full = direct_full_sum(small)
small_exact = retained(small_full, small_half)
scale = np.max(np.abs(small_exact))
exact_lengths = []
for length in range(small_count, 2 * small_count + 4):
    computed = fft_sum(small, length)
    folded = np.zeros(small_count, dtype=complex)
    for output_mode in range(-3 * small_half, 3 * small_half + 1):
        for i, mode in enumerate(small_modes):
            if (output_mode - mode) % length == 0:
                folded[i] += small_full[output_mode + 3 * small_half]
    assert np.max(np.abs(computed - folded)) < 1e-11 * scale
    is_exact = np.max(np.abs(computed - small_exact)) < 1e-11 * scale
    assert is_exact == (length >= 2 * small_count - 1)
    if is_exact:
        exact_lengths.append(length)

term_count = sum(1 for a in small_modes for b in small_modes
                 for c in small_modes if abs(a + b - c) <= small_half)
assert 3 * term_count == small_count * (2 * small_count**2 + 1)

small_padded = fft_sum(small, 2 * small_count)
small_aliased = fft_sum(small, small_count)
number_padded = np.sum(np.imag(small.conj() * small_padded))
number_aliased = np.sum(np.imag(small.conj() * small_aliased))
momentum_padded = np.sum(small_modes * np.imag(small.conj() * small_padded))
momentum_aliased = np.sum(small_modes * np.imag(small.conj() * small_aliased))
assert max(abs(number_padded), abs(number_aliased)) < 1e-10 * scale
assert abs(momentum_padded) < 1e-10 * scale
assert abs(momentum_aliased) > 1e-3 * scale
rotation = np.exp(0.137j * small_modes)
rotation_error = []
for length in (2 * small_count, small_count):
    difference = (fft_sum(small * rotation, length)
                  - rotation * fft_sum(small, length))
    rotation_error.append(np.max(np.abs(difference)) / scale)
assert rotation_error[0] < 1e-12 and rotation_error[1] > 1e-3

# Adaptive integration tests the projection that defines the mode sum.
tiny = small[:7]
tiny_modes = mode_numbers(tiny)
tiny_exact = retained(direct_full_sum(tiny), 3)


def projected_integrand(angle, mode):
    psi = np.sum(tiny * np.exp(1j * tiny_modes * angle))
    return abs(psi)**2 * psi * np.exp(-1j * mode * angle) / (2 * np.pi)


for i, mode in enumerate(tiny_modes):
    real = quad(lambda x: projected_integrand(x, mode).real,
                0, 2 * np.pi, limit=200)[0]
    imag = quad(lambda x: projected_integrand(x, mode).imag,
                0, 2 * np.pi, limit=200)[0]
    assert abs(real + 1j * imag - tiny_exact[i]) < 1e-7 * scale

# Chosen model parameters; material values are rough.
photon_ev, spacing_ev = 0.8, 8.0e-4
kappa_ev, dispersion_ev, detuning_ev = 8.0e-7, 1.6e-8, 4.0e-6
group_index, n2_nm2_w, area_nm2 = 2.1, 0.24, 1.0e6
drive_squared, half = 12.0, 64
count = 2 * half + 1
zeta = 2 * detuning_ev / kappa_ev
dispersion = dispersion_ev / kappa_ev
drive = np.sqrt(drive_squared)
inverse_width = np.sqrt(zeta / dispersion)

hartree_j = const.physical_constants['Hartree energy'][0]
bohr_m = const.physical_constants['Bohr radius'][0]
time_s = const.physical_constants['atomic unit of time'][0]
hartree_ev = hartree_j / const.e
omega_au = photon_ev / hartree_ev
spacing_au = spacing_ev / hartree_ev
kappa_au = kappa_ev / hartree_ev
light_au = 1 / const.fine_structure
ring_au = 2 * np.pi * light_au / (group_index * spacing_au)
ring_nm = ring_au * bohr_m * 1e9
volume_au = ring_au * area_nm2 * 1e-18 / bohr_m**2
n2_au = n2_nm2_w * 1e-18 * hartree_j / (time_s * bohr_m**2)
g_au = omega_au**2 * light_au * n2_au / (group_index**2 * volume_au)
g_ev = g_au * hartree_ev
pump_w = (drive_squared * kappa_au**2 * omega_au / (4 * g_au)
          * hartree_j / time_s)

# A dispersive resonance condition in SI units tests the Kerr shift.
test_photons, phase_index = 1e9, 1.8
volume_m3 = ring_nm * area_nm2 * 1e-27
intensity = (test_photons * photon_ev * const.e * const.c
             / (group_index * volume_m3))
index_change = n2_nm2_w * 1e-18 * intensity


def resonance_mismatch(relative_shift):
    index = (phase_index + (group_index - phase_index) * relative_shift
             + index_change)
    return index * (1 + relative_shift) - phase_index


relative_shift = brentq(resonance_mismatch, -1e-3, 1e-3, xtol=1e-16)
g_from_resonance = -relative_shift * photon_ev / test_photons
assert abs(g_from_resonance / g_ev - 1) < 1e-4

# The closed soliton expression supplies another route to the cubic sum.
wide_modes = np.arange(-400, 401)
soliton = (np.sqrt(2 * zeta) / (2 * inverse_width)
           / np.cosh(np.pi * wide_modes / (2 * inverse_width)))
soliton_sum = fft_sum(soliton, 2 * len(soliton))
soliton_formula = (zeta + dispersion * wide_modes**2) * soliton
soliton_error = (np.max(np.abs(soliton_sum - soliton_formula))
                 / np.max(np.abs(soliton_formula)))
assert soliton_error < 1e-9


def comb_residual(amplitudes, length):
    modes = mode_numbers(amplitudes)
    result = (-(1 + 1j * zeta + 1j * dispersion * modes**2) * amplitudes
              + 1j * fft_sum(amplitudes, length))
    result[len(amplitudes) // 2] += drive
    return result


def comb_jacobian(amplitudes, length):
    modes = mode_numbers(amplitudes)
    psi = grid_field(amplitudes, length)
    intensity_modes = np.fft.fft(np.abs(psi)**2) / length
    square_modes = np.fft.fft(psi**2) / length
    normal = 2j * intensity_modes[(modes[:, None] - modes) % length]
    normal += np.diag(-(1 + 1j * zeta + 1j * dispersion * modes**2))
    conjugate = 1j * square_modes[(modes[:, None] + modes) % length]
    return np.block([[normal, conjugate],
                     [conjugate.conj(), normal.conj()]])


def solve_comb(start, length):
    state = start.copy()
    for _ in range(60):
        residual = comb_residual(state, length)
        norm = np.linalg.norm(residual)
        if norm < 1e-11:
            break
        right = -np.concatenate([residual, residual.conj()])
        step = np.linalg.lstsq(comb_jacobian(state, length), right,
                               rcond=1e-10)[0][:len(state)]
        factor = 1.0
        while (np.linalg.norm(comb_residual(state + factor * step, length))
               >= norm and factor > 1e-4):
            factor /= 2
        state = state + factor * step
    assert np.linalg.norm(comb_residual(state, length)) < 1e-10
    return state


# Time relaxation selects the soliton; Newton iteration removes step error.
modes = np.arange(-half, half + 1)
background = 0j
for _ in range(100):
    background = drive / (1 + 1j * (zeta - abs(background)**2))
phase = np.arccos(np.sqrt(8 * zeta) / (np.pi * drive))
state = (np.exp(1j * phase) * np.sqrt(2 * zeta) / (2 * inverse_width)
         / np.cosh(np.pi * modes / (2 * inverse_width)))
state[half] += background
time_step = 0.002
rate = -(1 + 1j * zeta + 1j * dispersion * modes**2)
linear_factor = np.exp(rate * time_step)
source = drive * (linear_factor[half] - 1) / rate[half]
for _ in range(10000):
    psi = grid_field(state, 2 * count)
    psi *= np.exp(1j * time_step * np.abs(psi)**2)
    state = (np.fft.fft(psi) / (2 * count))[modes % (2 * count)]
    state *= linear_factor
    state[half] += source
padded = solve_comb(state, 2 * count)
aliased = solve_comb(padded, count)
wide = solve_comb(np.pad(padded, half), 2 * (4 * half + 1))
peak = np.max(np.abs(grid_field(padded, 2048))**2)
assert peak > zeta
balance_error = abs(np.sum(np.abs(padded)**2) - drive * padded[half].real)
assert balance_error < 1e-9

# Directional differences test the Jacobian used for stability.
direction = rng.normal(size=count) + 1j * rng.normal(size=count)
direction /= np.linalg.norm(direction)
increment = 1e-5
numerical = (comb_residual(padded + increment * direction, 2 * count)
             - comb_residual(padded - increment * direction, 2 * count)
             ) / (2 * increment)
jacobian = comb_jacobian(padded, 2 * count)
analytic = (jacobian @ np.concatenate([direction, direction.conj()]))[:count]
assert np.linalg.norm(numerical - analytic) < 1e-6 * np.linalg.norm(analytic)
eigen_padded = np.linalg.eigvals(jacobian)
eigen_aliased = np.linalg.eigvals(comb_jacobian(aliased, count))
zero_padded = np.min(np.abs(eigen_padded))
zero_aliased = np.min(np.abs(eigen_aliased))
assert zero_padded < 1e-7 and np.max(eigen_padded.real) < 1e-7
assert zero_aliased > 1e-3

# Direct triple sum on the actual comb, including the near-miss length.
example_exact = retained(direct_full_sum(padded), half)
example_scale = np.max(np.abs(example_exact))
sum_errors = {}
edge_errors = {}
for length in (2 * count, 2 * count - 1, 2 * count - 2, count):
    difference = fft_sum(padded, length) - example_exact
    sum_errors[length] = np.max(np.abs(difference)) / example_scale
    edge_errors[length] = abs(difference[0] / example_exact[0])
assert sum_errors[2 * count] < 1e-12
assert sum_errors[2 * count - 1] < 1e-12
false_triple = padded[-1]**2 * padded[0].conjugate()
near_difference = fft_sum(padded, 2 * count - 2)[0] - example_exact[0]
assert abs(near_difference - false_triple) < 1e-3 * abs(false_triple) + 1e-13

photon_scale = kappa_ev / (2 * g_ev)
photons = [photon_scale * np.abs(x)**2 for x in (padded, aliased, wide)]

# Rough assumed coefficients give ratios for effects absent from the comb
# equation. The Raman ratio compares index changes, not comb spectra: adding
# the first-order Raman term to the wide comb cuts the photons in mode +half
# about elevenfold.
raman_time_s, third_dispersion_ev = 4e-15, 4e-11
thermo_optic_per_k, gap_ev = 2.5e-5, 5.0
fine_intensity = np.abs(grid_field(padded, 2048))**2
frequencies = np.fft.fftfreq(2048, 1 / 2048)
slope = np.fft.ifft(1j * frequencies * np.fft.fft(fine_intensity)).real
raman_ratio = (raman_time_s * spacing_ev * const.e / const.hbar
               * np.max(np.abs(slope)) / peak)
coupling_change = (1 + half * spacing_ev / photon_ev)**2 - 1
third_ratio = third_dispersion_ev * half / (3 * dispersion_ev)
thermal_ev_k = photon_ev * thermo_optic_per_k / group_index
two_photon_ev = 2 * (photon_ev + half * spacing_ev)
wavelength_nm = const.h * const.c / (photon_ev * const.e) * 1e9
spacing_ghz = spacing_ev * const.e / const.h / 1e9

print(f"Pump photon energy: {photon_ev:.3f} eV; wavelength {wavelength_nm:.1f} nm")
print(f"Mode spacing: {spacing_ev:.3e} eV; frequency {spacing_ghz:.2f} GHz")
print(f"Loaded linewidth: {kappa_ev:.3e} eV; Q = {photon_ev/kappa_ev:.3e}")
print(f"Dispersion D2: {dispersion_ev:.3e} eV; detuning: {detuning_ev:.3e} eV")
print(f"Group index: {group_index:.2f}; n2: {n2_nm2_w:.3f} nm^2/W")
print(f"Mode area: {area_nm2:.3e} nm^2; ring length: {ring_nm:.5e} nm")
print(f"Kerr shift per photon, formula: {g_ev:.5e} eV")
print(f"Kerr shift per photon, resonance solve: {g_from_resonance:.5e} eV")
print(f"Scaled detuning zeta: {zeta:.3f}; dispersion d: {dispersion:.4f}")
print(f"Drive f^2: {drive_squared:.2f}; inverse width B: {inverse_width:.3f}")
print(f"Pump power at critical coupling: {pump_w*1e3:.2f} mW")
print(f"Small test: N = {small_count}, first exact L = {exact_lengths[0]}")
print(f"Small test number defect, padded/unpadded: {number_padded:.2e} / {number_aliased:.2e}")
print(f"Small test momentum defect, padded/unpadded: {momentum_padded:.2e} / {momentum_aliased:.4f}")
print(f"Rotation error / max|S|, padded/unpadded: {rotation_error[0]:.2e} / {rotation_error[1]:.4f}")
print(f"Closed soliton test, M=400, max error / max|S|: {soliton_error:.2e}")
print(f"Example modes: N = {count}; triple-sum terms: {count*(2*count**2+1)//3}")
for length, error in sum_errors.items():
    print(f"FFT L={length}: max error / max|S| = {error:.3e}; edge relative error = {edge_errors[length]:.3e}")
print(f"One false edge triple (scaled): {abs(false_triple):.5e}")
print(f"Peak scaled intensity: {peak:.4f}; ideal soliton: {2*zeta:.4f}")
print(f"Power-balance defect (scaled): {balance_error:.2e}")
for mode in (0, 1, 16, 32, 48, 64):
    print(f"Photons in mode {mode}: padded {photons[0][half+mode]:.5e}, "
          f"unpadded {photons[1][half+mode]:.5e}, 257-mode {photons[2][2*half+mode]:.5e}")
print(f"Edge photon change from aliasing: {100*(photons[1][-1]/photons[0][-1]-1):.3f} %")
print(f"Edge photon change, 129 to 257 modes: {100*(photons[2][3*half]/photons[0][-1]-1):.3f} %")
print(f"Largest growth rate, padded: {np.max(eigen_padded.real):.2e} kappa/2")
print(f"Largest growth rate, unpadded: {np.max(eigen_aliased.real):.4f} kappa/2")
print(f"Smallest |eigenvalue|, padded: {zero_padded:.2e} kappa/2")
print(f"Smallest |eigenvalue|, unpadded: {zero_aliased:.5f} kappa/2")
print(f"Neglected coupling variation at edge: {100*coupling_change:.2f} %")
print(f"Assumed Raman time: {raman_time_s*1e15:.1f} fs; max Raman / peak Kerr index change (not the effect on the comb): {100*raman_ratio:.2f} %")
print(f"Assumed D3: {third_dispersion_ev:.2e} eV; edge D3/D2 phase ratio: {100*third_ratio:.2f} %")
print(f"Assumed dn/dT: {thermo_optic_per_k:.2e} 1/K; thermal shift: {thermal_ev_k:.4e} eV/K")
print(f"Thermal shift per K / linewidth: {thermal_ev_k/kappa_ev:.3f}")
print(f"Vacuum half-photon / edge photons: {0.5/photons[0][-1]:.3e}")
print(f"Two-photon energy at edge: {two_photon_ev:.4f} eV; assumed gap: {gap_ev:.2f} eV")
print("success")
```

Output:

```
Pump photon energy: 0.800 eV; wavelength 1549.8 nm
Mode spacing: 8.000e-04 eV; frequency 193.44 GHz
Loaded linewidth: 8.000e-07 eV; Q = 1.000e+06
Dispersion D2: 1.600e-08 eV; detuning: 4.000e-06 eV
Group index: 2.10; n2: 0.240 nm^2/W
Mode area: 1.000e+06 nm^2; ring length: 7.38001e+05 nm
Kerr shift per photon, formula: 2.26687e-15 eV
Kerr shift per photon, resonance solve: 2.26686e-15 eV
Scaled detuning zeta: 10.000; dispersion d: 0.0200
Drive f^2: 12.00; inverse width B: 22.361
Pump power at critical coupling: 164.93 mW
Small test: N = 13, first exact L = 25
Small test number defect, padded/unpadded: -5.77e-15 / 4.44e-15
Small test momentum defect, padded/unpadded: -4.71e-14 / -225.3428
Rotation error / max|S|, padded/unpadded: 5.69e-16 / 0.4099
Closed soliton test, M=400, max error / max|S|: 1.20e-12
Example modes: N = 129; triple-sum terms: 1431169
FFT L=258: max error / max|S| = 5.484e-15; edge relative error = 1.276e-16
FFT L=257: max error / max|S| = 5.604e-15; edge relative error = 5.706e-16
FFT L=256: max error / max|S| = 1.242e-08; edge relative error = 6.092e-08
FFT L=129: max error / max|S| = 1.941e-01; edge relative error = 9.518e-01
One false edge triple (scaled): 1.32531e-08
Peak scaled intensity: 20.8455; ideal soliton: 20.0000
Power-balance defect (scaled): 5.55e-17
Photons in mode 0: padded 1.62288e+07, unpadded 1.62004e+07, 257-mode 1.62173e+07
Photons in mode 1: padded 1.98066e+06, unpadded 1.75317e+06, 257-mode 1.94005e+06
Photons in mode 16: padded 7.03968e+05, unpadded 6.61527e+05, 257-mode 6.96880e+05
Photons in mode 32: padded 9.30242e+04, unpadded 1.08741e+05, 257-mode 9.56755e+04
Photons in mode 48: padded 1.01431e+04, unpadded 2.00058e+04, 257-mode 1.14093e+04
Photons in mode 64: padded 9.88200e+02, unpadded 5.90076e+03, 257-mode 1.34115e+03
Edge photon change from aliasing: 497.122 %
Edge photon change, 129 to 257 modes: 35.717 %
Largest growth rate, padded: -9.58e-14 kappa/2
Largest growth rate, unpadded: -1.0000 kappa/2
Smallest |eigenvalue|, padded: 1.47e-13 kappa/2
Smallest |eigenvalue|, unpadded: 7.73784 kappa/2
Neglected coupling variation at edge: 13.21 %
Assumed Raman time: 4.0 fs; max Raman / peak Kerr index change (not the effect on the comb): 8.57 %
Assumed D3: 4.00e-11 eV; edge D3/D2 phase ratio: 5.33 %
Assumed dn/dT: 2.50e-05 1/K; thermal shift: 9.5238e-06 eV/K
Thermal shift per K / linewidth: 11.905
Vacuum half-photon / edge photons: 5.060e-04
Two-photon energy at edge: 1.7024 eV; assumed gap: 5.00 eV
success
```
